# Incidence angles and area factor of {111} facets on silicon (100): test program

```python
"""
Result under test: on silicon (100) fully covered by {111} facets, a ray
arriving along the wafer normal meets the first facet at arccos(1/sqrt 3)
= 54.74 deg and the facet facing it at arccos(5/(3 sqrt 3)) = 15.79 deg;
true area / projected area = sqrt 3.
Symbols: alpha = facet tilt from the wafer plane; theta = incidence angle from
the facet normal; a = horizontal distance of the first hit from the valley;
n, k = real and imaginary refractive index; R = reflectance.
Lengths in the ray tracer are in units of half the pyramid base width.
"""
import numpy as np

# ---------- derived formulas ----------
root3 = np.sqrt(3.0)
alpha = np.degrees(np.arccos(1 / root3))
theta_first = alpha
theta_facing = np.degrees(np.arccos(5 / (3 * root3)))
theta_side = np.degrees(np.arccos(1 / (3 * root3)))
theta_third = np.degrees(np.arccos(1 / (9 * root3)))
exit_angle = np.degrees(np.arccos(7 / 9))
descent_angle = np.degrees(np.arcsin(1 / 3))

# ---------- facet tilt from three lattice points of a (111) plane ----------
corners = np.eye(3)
plane_normal = np.cross(corners[1] - corners[0], corners[2] - corners[0])
plane_normal /= np.linalg.norm(plane_normal)
lattice_slope = np.hypot(plane_normal[0], plane_normal[1]) / plane_normal[2]
assert abs(np.degrees(np.arctan(lattice_slope)) - alpha) < 1e-10
trace_line = np.cross([0, 0, 1], plane_normal)
assert abs(trace_line[0] + trace_line[1]) < 1e-12 and abs(trace_line[2]) < 1e-12


# ---------- surfaces, given only as height functions ----------
def fold(u):
    return np.abs((u + 1) % 2 - 1)


def groove(slope):
    return lambda x, y: slope * fold(x)


def upright(slope):
    return lambda x, y: slope * (1 - np.maximum(fold(x), fold(y)))


def inverted(slope):
    return lambda x, y: slope * np.maximum(fold(x), fold(y))


def gradient(height, x, y, step=1e-7):
    gx = (height(x + step, y) - height(x - step, y)) / (2 * step)
    gy = (height(x, y + step) - height(x, y - step)) / (2 * step)
    return gx, gy


def next_hit(height, p, d, stride=0.01, reach=2.8):
    """March along each ray until it is below the surface, then bisect."""
    def gap(s):
        return p[2] + s * d[2] - height(p[0] + s * d[0], p[1] + s * d[1])
    found = np.zeros(p.shape[1], bool)
    high = np.full(p.shape[1], reach)
    for s in np.arange(stride, reach, stride):
        new = (gap(s) < 0) & ~found
        high[new] = s
        found |= new
    low = np.maximum(high - stride, 1e-6)
    for _ in range(45):
        middle = (low + high) / 2
        inside = gap(middle) < 0
        high = np.where(inside, middle, high)
        low = np.where(inside, low, middle)
    return p + low * d, found


def trace(height, hits):
    """Incidence angles (nan if no hit) and directions after each reflection."""
    index = np.arange(1, 12001)
    x = 2 * ((0.5 + index * 0.7548776662466927) % 1) - 1
    y = 2 * ((0.5 + index * 0.5698402909980532) % 1) - 1
    p = np.array([x, y, height(x, y)])
    d = np.zeros_like(p)
    d[2] = -1
    alive = np.ones(x.size, bool)
    angles, directions = [], []
    for hit_number in range(hits):
        if hit_number:
            p, found = next_hit(height, p, d)
            alive = alive & found
        gx, gy = gradient(height, p[0], p[1])
        normal = np.array([-gx, -gy, np.ones_like(gx)])
        normal /= np.sqrt((normal**2).sum(axis=0))
        cosine = -(d * normal).sum(axis=0)
        angle = np.degrees(np.arccos(np.clip(cosine, -1, 1)))
        angles.append(np.where(alive, angle, np.nan))
        d = d + 2 * cosine * normal
        directions.append(d)
    return angles, directions


def share(angles, target):
    return np.mean(np.abs(angles - target) < 1e-3)


# ---------- ray-tracing tests ----------
third_shares = {}
for name, surface in (("groove", groove), ("upright", upright)):
    angles, directions = trace(surface(lattice_slope), 3)
    assert share(angles[0], theta_first) > 0.999
    assert share(angles[1], theta_facing) > 0.999
    after_first = np.degrees(np.arcsin(-directions[0][2]))
    assert share(after_first, descent_angle) > 0.999
    after_second = np.degrees(np.arccos(np.clip(directions[1][2], -1, 1)))
    assert share(after_second, exit_angle) > 0.999
    third_shares[name] = share(angles[2], theta_third)
    # short chords near the ridges can be stepped over, hence the tolerance
    assert abs(third_shares[name] - 1 / 9) < 0.005

angles, _ = trace(inverted(lattice_slope), 2)
facing_share = share(angles[1], theta_facing)
side_share = share(angles[1], theta_side)
assert abs(facing_share - 3 / 5) < 0.005
assert abs(side_share - 2 / 5) < 0.005

# shallower facets: second angle 180 - 3 alpha, and no third hit below 54 deg
for tilt in (52.0, 53.8):
    angles, _ = trace(upright(np.tan(np.radians(tilt))), 3)
    assert share(angles[1], 180 - 3 * tilt) > 0.999
    assert np.mean(np.isfinite(angles[2])) < 0.001

# ---------- area tests ----------
apex = np.array([0, 0, lattice_slope])
base = np.array([[1, 1, 0], [-1, 1, 0], [-1, -1, 0], [1, -1, 0]], float)
faces = [np.linalg.norm(np.cross(base[i] - apex, base[(i + 1) % 4] - apex)) / 2
         for i in range(4)]
pyramid_factor = sum(faces) / 4
assert abs(pyramid_factor - root3) < 1e-12

rng = np.random.default_rng(7)
centres = rng.uniform(0, 10, (80, 2))
tops = rng.uniform(3, 6, 80)


def random_pyramids(x, y):
    h = np.full(x.shape, -np.inf)
    for (cx, cy), top in zip(centres, tops):
        away = np.maximum(np.abs(x - cx), np.abs(y - cy))
        h = np.maximum(h, top - lattice_slope * away)
    return h


def area_factor(height, x, y):
    gx, gy = gradient(height, x, y)
    return np.mean(np.sqrt(1 + gx**2 + gy**2))


random_factor = area_factor(random_pyramids, *rng.uniform(0, 10, (2, 20000)))
assert abs(random_factor - root3) < 1e-3

flat_fraction = 0.05
plateau = lattice_slope * (1 - np.sqrt(flat_fraction))
full_pyramid = upright(lattice_slope)
axis = (np.arange(400) + 0.5) / 200 - 1 + 1e-4
gx_grid, gy_grid = np.meshgrid(axis, axis + 1.3e-4)
truncated = area_factor(
    lambda x, y: np.minimum(full_pyramid(x, y), plateau), gx_grid, gy_grid)
flat_area_factor = root3 * (1 - flat_fraction) + flat_fraction
assert abs(truncated - flat_area_factor) < 3e-3  # finite sampling grid


# ---------- Fresnel reflectance ----------
def fresnel(theta_deg, index):
    """Return Rs, Rp for light from air."""
    c = np.cos(np.radians(theta_deg))
    ct = np.sqrt(1 - (np.sin(np.radians(theta_deg)) / index) ** 2 + 0j)
    rs = (c - index * ct) / (c + index * ct)
    rp = (index * c - ct) / (index * c + ct)
    return np.array([abs(rs) ** 2, abs(rp) ** 2])


def field_matching(theta_deg, index):
    """Solve continuity of the tangential fields for both polarisations."""
    kx = np.sin(np.radians(theta_deg))
    k1 = np.cos(np.radians(theta_deg))
    k2 = np.sqrt(index**2 - kx**2 + 0j)
    result = []
    for weight in (1.0, index**2):
        matrix = np.array([[1, -1], [k1, k2 / weight]], complex)
        r, _ = np.linalg.solve(matrix, np.array([-1, k1], complex))
        result.append(abs(r) ** 2)
    return np.array(result)


n_real, k_imag = 3.9, 0.02
silicon = n_real + 1j * k_imag
for test_angle in (0.0, theta_facing, theta_first, theta_third):
    assert np.allclose(fresnel(test_angle, silicon),
                       field_matching(test_angle, silicon), atol=1e-12)

# ---------- worked example: uncoated textured solar-cell surface ----------
height_um, wavelength_nm, j0_true = 5.0, 600.0, 10.0
base_um = 2 * height_um / lattice_slope
R_flat = fresnel(0.0, silicon).mean()
R1 = fresnel(theta_first, silicon)
R2 = fresnel(theta_facing, silicon)
R3 = fresnel(theta_third, silicon)
R_two = (R1 * R2).mean()
R_naive = R1.mean() * R2.mean()
R_with_third = 8 / 9 * R_two + 1 / 9 * (R1 * R2 * R3).mean()
real_tilt = 52.0
R_tilt = (fresnel(real_tilt, silicon)
          * fresnel(180 - 3 * real_tilt, silicon)).mean()
R_partly_flat = (1 - flat_fraction) * R_two + flat_fraction * R_flat
R_no_k = (fresnel(theta_first, n_real) * fresnel(theta_facing, n_real)).mean()
edge_share = 1 - (1 - wavelength_nm / 1000 / base_um) ** 2
assert R_with_third < R_two < R_flat

print(f"Facet tilt alpha: {alpha:.4f} deg; tan alpha: {lattice_slope:.5f}")
print(f"First incidence angle: {theta_first:.2f} deg")
print(f"Descent of ray after first reflection: {descent_angle:.2f} deg")
print(f"Second incidence angle, facing facet: {theta_facing:.2f} deg")
print(f"Second incidence angle, edge-sharing facet: {theta_side:.2f} deg")
print(f"Exit angle from vertical after two hits: {exit_angle:.2f} deg")
print(f"Third incidence angle: {theta_third:.2f} deg")
print(f"Traced third-hit share, grooves: {third_shares['groove']:.4f}")
print(f"Traced third-hit share, upright: {third_shares['upright']:.4f}")
print(f"Formula third-hit share: {1 / 9:.4f}")
print(f"Traced facing share, inverted pyramids: {facing_share:.4f}")
print(f"Traced side share, inverted pyramids: {side_share:.4f}")
print(f"Area factor sqrt(3): {root3:.5f}")
print(f"Area factor, one pyramid from vertices: {pyramid_factor:.5f}")
print(f"Area factor, random pyramids: {random_factor:.5f}")
print(f"Pyramid height: {height_um:.1f} um; base width: {base_um:.2f} um")
print(f"Wavelength: {wavelength_nm:.0f} nm; n: {n_real}; k: {k_imag}")
print(f"Flat-surface reflectance: {100 * R_flat:.2f} %")
print(f"First hit Rs, Rp: {100 * R1[0]:.2f} %, {100 * R1[1]:.2f} %")
print(f"Second hit Rs, Rp: {100 * R2[0]:.2f} %, {100 * R2[1]:.2f} %")
print(f"Third hit Rs, Rp: {100 * R3[0]:.2f} %, {100 * R3[1]:.2f} %")
print(f"Two-hit reflectance: {100 * R_two:.2f} %")
print(f"Product of unpolarised means: {100 * R_naive:.2f} %")
print(f"Reflectance with third hits: {100 * R_with_third:.2f} %")
print(f"Recombination current per true area: {j0_true:.1f} fA/cm2")
print(f"Same per projected area: {root3 * j0_true:.2f} fA/cm2")
print(f"Shallower real facet tilt: {real_tilt:.1f} deg")
print(f"Its second incidence angle: {180 - 3 * real_tilt:.1f} deg")
print(f"Its area factor: {1 / np.cos(np.radians(real_tilt)):.4f}")
print(f"Its two-hit reflectance: {100 * R_tilt:.2f} %")
print(f"Unetched flat fraction: {100 * flat_fraction:.1f} %")
print(f"Area factor with flats: {flat_area_factor:.4f}")
print(f"Two-hit reflectance with flats: {100 * R_partly_flat:.2f} %")
print(f"Change of two-hit reflectance due to k: {100 * (R_two - R_no_k):.5f} %"
      " (percentage points)")
print(f"Area within half a wavelength of base edges, both in projection: "
      f"{100 * edge_share:.1f} %")
print("PASS")
```

Running it gives:

```
Facet tilt alpha: 54.7356 deg; tan alpha: 1.41421
First incidence angle: 54.74 deg
Descent of ray after first reflection: 19.47 deg
Second incidence angle, facing facet: 15.79 deg
Second incidence angle, edge-sharing facet: 78.90 deg
Exit angle from vertical after two hits: 38.94 deg
Third incidence angle: 86.32 deg
Traced third-hit share, grooves: 0.1108
Traced third-hit share, upright: 0.1107
Formula third-hit share: 0.1111
Traced facing share, inverted pyramids: 0.6002
Traced side share, inverted pyramids: 0.3997
Area factor sqrt(3): 1.73205
Area factor, one pyramid from vertices: 1.73205
Area factor, random pyramids: 1.73205
Pyramid height: 5.0 um; base width: 7.07 um
Wavelength: 600 nm; n: 3.9; k: 0.02
Flat-surface reflectance: 35.03 %
First hit Rs, Rp: 54.32 %, 15.56 %
Second hit Rs, Rp: 36.41 %, 33.64 %
Third hit Rs, Rp: 93.42 %, 34.67 %
Two-hit reflectance: 12.51 %
Product of unpolarised means: 12.24 %
Reflectance with third hits: 12.24 %
Recombination current per true area: 10.0 fA/cm2
Same per projected area: 17.32 fA/cm2
Shallower real facet tilt: 52.0 deg
Its second incidence angle: 24.0 deg
Its area factor: 1.6243
Its two-hit reflectance: 12.80 %
Unetched flat fraction: 5.0 %
Area factor with flats: 1.6954
Two-hit reflectance with flats: 13.63 %
Change of two-hit reflectance due to k: 0.00072 % (percentage points)
Area within half a wavelength of base edges, both in projection: 16.3 %
PASS
```
